# Biased double-barrier transmission from scaled Airy functions, and staircase convergence: a program that tests the result

```python
# Result under test: transmission through a biased double barrier from exact Airy
# solutions in every linear segment, with exponents split off so nothing overflows,
# and the law that a midpoint staircase of slice width h has the leading error
#   dA = -(i m/k) sum_j s_j h_j^2/12 [g u]_j   in the incident amplitude A.
# Symbols: psi wave function, phi = psi'/m, s slope of the potential, k left wave
# number, u solution outgoing at the right, g solution outgoing at the left,
# [..]_j difference between the right and left ends of segment j.
# Energies enter functions in eV, lengths in angstrom; inside: atomic units.
import math
import cmath
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import airy, airye
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

HARTREE = const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0] * 1e10
M_WELL, M_BARRIER = 0.07, 0.10
BARRIER, WELL, HEIGHT, DROP = 40.0, 50.0, 0.30, 0.10


def make_device(drop, barrier=BARRIER, height=HEIGHT,
                masses=(M_BARRIER, M_WELL, M_BARRIER)):
    """Segments (width, V left, V right, mass) and total drop, atomic units."""
    widths = (barrier, WELL, barrier)
    total = sum(widths)
    x, segments = 0.0, []
    for width, base, mass in zip(widths, (height, 0.0, height), masses):
        left = base - drop * x / total
        x += width
        right = base - drop * x / total
        segments.append((width / BOHR, left / HARTREE, right / HARTREE, mass))
    return segments, drop / HARTREE


def scaled_airy(x):
    return airye(x) if x > 0 else airy(x)


def exponent_difference(x_from, x_to, step):
    """zeta(to)-zeta(from), zeta = 2/3 x^(3/2) for x>0, else 0."""
    if x_from > 0 and x_to > 0:
        a, b = math.sqrt(x_from), math.sqrt(x_to)
        return 2 / 3 * step * (x_from + a * b + x_to) / (a + b)
    return 2 / 3 * (max(x_to, 0.0)**1.5 - max(x_from, 0.0)**1.5)


def airy_cell(energy, v_from, v_to, d, m):
    """Propagator of (psi, phi) over signed distance d, and its log factor."""
    kap = float(np.cbrt(2 * m * (v_to - v_from) / d))
    xf = 2 * m * (v_from - energy) / kap**2
    xt = 2 * m * (v_to - energy) / kap**2
    af, daf, bf, dbf = (float(z) for z in scaled_airy(xf))
    at, dat, bt, dbt = (float(z) for z in scaled_airy(xt))
    diff = exponent_difference(xf, xt, kap * d)
    p = math.exp(-diff - abs(diff))
    q = math.exp(diff - abs(diff))
    return (math.pi * (p * at * dbf - q * bt * daf),
            math.pi * (q * bt * af - p * at * bf) * m / kap,
            math.pi * (p * dat * dbf - q * dbt * daf) * kap / m,
            math.pi * (q * dbt * af - p * dat * bf), abs(diff))


def flat_cell(energy, v, d, m):
    q = 2 * m * (v - energy)
    root = math.sqrt(abs(q))
    if root == 0:
        return 1.0, m * d, 0.0, 1.0, 0.0
    y = root * d
    if q > 0:
        small = math.exp(-2 * abs(y))
        c, s, log = (1 + small) / 2, math.copysign((1 - small) / 2, d) / root, abs(y)
    else:
        c, s, log = math.cos(y), math.sin(y) / root, 0.0
    return c, s * m, q * s / m, c, log


def sweep(e_ev, device, from_right=True, slices=None, where=0.5):
    """Carry an outgoing wave through the device; slices=None means Airy."""
    segments, drop = device
    energy = e_ev / HARTREE
    k = math.sqrt(2 * M_WELL * (energy + (drop if from_right else 0.0)))
    psi, phi, log = 1 + 0j, (1j if from_right else -1j) * k / M_WELL, 0.0
    edges = [(psi, log)]
    order = range(len(segments))
    for j in (reversed(order) if from_right else order):
        width, va, vb, m = segments[j]
        sign = -1 if from_right else 1
        if slices is None:
            ends = (vb, va) if from_right else (va, vb)
            cells = [airy_cell(energy, ends[0], ends[1], sign * width, m)]
        else:
            n = slices[j]
            idx = range(n - 1, -1, -1) if from_right else range(n)
            cells = (flat_cell(energy, va + (vb - va) * (i + where) / n,
                               sign * width / n, m) for i in idx)
        for a, b, c, d, lg in cells:
            psi, phi = a * psi + b * phi, c * psi + d * phi
            size = abs(psi) + abs(phi)
            psi, phi, log = psi / size, phi / size, log + lg + math.log(size)
        edges.append((psi, log))
    return psi, phi, log, edges


def wave_numbers(e_ev, device):
    energy = e_ev / HARTREE
    return (math.sqrt(2 * M_WELL * energy),
            math.sqrt(2 * M_WELL * (energy + device[1])))


def ln_T(e_ev, device, slices=None, where=0.5):
    kl, kr = wave_numbers(e_ev, device)
    psi, phi, log, _ = sweep(e_ev, device, True, slices, where)
    incident = (psi + M_WELL * phi / (1j * kl)) / 2
    return math.log(kr / kl) - 2 * (log + math.log(abs(incident)))


def incident_amplitude(e_ev, device, slices=None):
    kl, _ = wave_numbers(e_ev, device)
    psi, phi, log, _ = sweep(e_ev, device, True, slices)
    return (psi + M_WELL * phi / (1j * kl)) / 2 * math.exp(log)


def predicted_change(e_ev, device, slices):
    """Leading staircase error of the incident amplitude from interface values."""
    kl, _ = wave_numbers(e_ev, device)
    u = [z * math.exp(l) for z, l in sweep(e_ev, device, True)[3]][::-1]
    g = [z * math.exp(l) for z, l in sweep(e_ev, device, False)[3]]
    total = 0j
    for j, (width, va, vb, _) in enumerate(device[0]):
        h = width / slices[j]
        total += (vb - va) / width * h**2 / 12 * (g[j + 1] * u[j + 1] - g[j] * u[j])
    return -1j * M_WELL / kl * total


def predicted_ln_T(e_ev, device, slices):
    kl, kr = wave_numbers(e_ev, device)
    amp = incident_amplitude(e_ev, device) + predicted_change(e_ev, device, slices)
    return math.log(kr / kl) - 2 * math.log(abs(amp))


def resonance(log_curve, guess, reach=0.008):
    """Centre and full width at half height, and peak transmission."""
    found = minimize_scalar(lambda e: -log_curve(e), method='bounded',
                            bounds=(guess - reach, guess + reach),
                            options={'xatol': 1e-11})
    top = found.x
    half = log_curve(top) - math.log(2)
    lo = brentq(lambda e: log_curve(e) - half, top - reach, top, xtol=1e-15, rtol=1e-14)
    hi = brentq(lambda e: log_curve(e) - half, top, top + reach, xtol=1e-15, rtol=1e-14)
    return (lo + hi) / 2, hi - lo, math.exp(log_curve(top))


def ln_T_by_integration(e_ev, device):
    """Direct numerical integration of the differential equation."""
    kl, kr = wave_numbers(e_ev, device)
    y = np.array([1 + 0j, 1j * kr / M_WELL])
    for width, va, vb, m in reversed(device[0]):
        def rhs(x, z):
            v = va + (vb - va) * x / width
            return [m * z[1], 2 * (v - e_ev / HARTREE) * z[0]]
        y = solve_ivp(rhs, (width, 0.0), y, method='DOP853',
                      rtol=1e-11, atol=1e-13).y[:, -1]
    incident = (y[0] + M_WELL * y[1] / (1j * kl)) / 2
    return math.log(kr / kl) - 2 * math.log(abs(incident))


def ln_T_raw_high_precision(e_ev, device):
    """Unscaled Airy functions, coefficients matched with 30 digits."""
    mp.mp.dps = 30
    energy, drop = mp.mpf(e_ev / HARTREE), mp.mpf(device[1])
    mass = mp.mpf(M_WELL)
    kl, kr = mp.sqrt(2 * mass * energy), mp.sqrt(2 * mass * (energy + drop))
    psi, phi = mp.mpc(1), mp.mpc(0, 1) * kr / mass
    for width, va, vb, m in reversed(device[0]):
        width, va, vb, m = (mp.mpf(z) for z in (width, va, vb, m))
        kap = -mp.cbrt(2 * m * (va - vb) / width)
        xa, xb = (2 * m * (v - energy) / kap**2 for v in (va, vb))
        a0, a1 = mp.airyai(xb), mp.airyai(xb, derivative=1)
        b0, b1 = mp.airybi(xb), mp.airybi(xb, derivative=1)
        det, slope = a0 * b1 - b0 * a1, m * phi / kap
        ca, cb = (psi * b1 - slope * b0) / det, (slope * a0 - psi * a1) / det
        psi = ca * mp.airyai(xa) + cb * mp.airybi(xa)
        phi = kap / m * (ca * mp.airyai(xa, derivative=1)
                         + cb * mp.airybi(xa, derivative=1))
    incident = (psi + mass * phi / (mp.mpc(0, 1) * kl)) / 2
    return float(mp.log(kr / kl) - 2 * mp.log(abs(incident)))


device = make_device(DROP)
length = 2 * BARRIER + WELL
field = DROP / length
print(f"barrier width {BARRIER:.0f} A, well width {WELL:.0f} A, height {HEIGHT:.2f} eV")
print(f"masses: well and leads {M_WELL:.2f}, barriers {M_BARRIER:.2f} electron masses")
print(f"total drop {DROP:.2f} eV over {length:.0f} A = {length / 10:.1f} nm")
print(f"field {field:.4e} eV/A = {field * 100:.4f} MV/cm")

# resonance of the exact model
scan = np.arange(0.002, 0.1, 1e-4)
values = [ln_T(e, device) for e in scan]
guess = float(scan[int(np.argmax(values))])
centre, gamma, peak = resonance(lambda e: ln_T(e, device), guess)
print(f"resonance above emitter edge {centre:.6f} eV")
print(f"full width at half height {gamma:.4e} eV, peak transmission {peak:.5f}")
for e in (0.02, 0.06):
    print(f"transmission at {e:.2f} eV: {math.exp(ln_T(e, device)):.4e}")

# direct integration; 0.28 eV has a turning point inside the first barrier
worst = max(abs(ln_T(e, device) - ln_T_by_integration(e, device))
            for e in (0.01, centre, 0.06, 0.28))
assert worst < 1e-6
print(f"largest |d ln T|, Airy against direct integration: {worst:.1e}")

# current conservation and equality of both directions of incidence
balance, reciprocity = 0.0, 0.0
for e in (0.01, centre, 0.06, 0.15, 0.28):
    kl, kr = wave_numbers(e, device)
    psi, phi, log, _ = sweep(e, device)
    inc = (psi + M_WELL * phi / (1j * kl)) / 2
    ref = (psi - M_WELL * phi / (1j * kl)) / 2
    balance = max(balance, abs(math.exp(ln_T(e, device)) + abs(ref / inc)**2 - 1))
    psi, phi, log, _ = sweep(e, device, from_right=False)
    inc = (psi - M_WELL * phi / (1j * kr)) / 2
    back = math.log(kl / kr) - 2 * (log + math.log(abs(inc)))
    reciprocity = max(reciprocity, abs(back - ln_T(e, device)))
assert balance < 1e-9 and reciprocity < 1e-9
print(f"largest |T+R-1| {balance:.1e}; left/right |d ln T| {reciprocity:.1e}")


# overflow of the raw functions at weak bias
def first_argument(drop):
    width, va, vb, m = make_device(drop)[0][0]
    kap = float(np.cbrt(2 * m * (vb - va) / width))
    return 2 * m * (va - centre / HARTREE) / kap**2


zeta = 2 / 3 * first_argument(DROP)**1.5
threshold = DROP * zeta / math.log(np.finfo(float).max)
assert np.isfinite(airy(first_argument(1.1 * threshold))[2])
assert not np.isfinite(airy(first_argument(0.9 * threshold))[2])
print(f"largest Airy argument {first_argument(DROP):.3f}, exponent {zeta:.3f}")
print(f"with the energy held at the resonance above, raw Bi overflows for a total drop below about {threshold:.2e} eV")
for drop in (0.1, 1e-3, 1e-5):
    weak = make_device(drop)
    error = abs(ln_T(0.05, weak) - ln_T_raw_high_precision(0.05, weak))
    assert error < 1e-7
    print(f"drop {drop:.0e} eV: |d ln T| against 30 digits {error:.1e}")
thick = make_device(DROP, barrier=6000.0)
opaque, reference = ln_T(0.05, thick), ln_T_raw_high_precision(0.05, thick)
assert abs(opaque / reference - 1) < 1e-9 and math.exp(opaque) == 0.0
print(f"barriers of 6000 A at 0.05 eV: ln T = {opaque:.4f} (T underflows)")

# approach to the flat potential is linear in the drop
flat = ln_T(0.05, make_device(0.0), slices=(1, 1, 1))
ratio = ((ln_T(0.05, make_device(2e-4)) - flat)
         / (ln_T(0.05, make_device(1e-4)) - flat))
assert abs(ratio - 2) < 0.05
print(f"change of ln T from zero bias, drop 2e-4 over 1e-4 eV: ratio {ratio:.4f}")

# convergence of the midpoint staircase
window = np.linspace(0.005, 0.095, 46)
exact = [ln_T(e, device) for e in window]
shifts, forecasts = {}, {}
print("slices per segment | shift (eV) | predicted (eV) | largest sampled |d ln T|, coarse grid over 5-95 meV")
for n in (1, 2, 4, 8, 16, 32, 64):
    cut = (n, n, n)
    shifts[n] = resonance(lambda e: ln_T(e, device, cut), centre)[0] - centre
    forecasts[n] = resonance(lambda e: predicted_ln_T(e, device, cut), centre)[0] - centre
    spread = max(abs(ln_T(e, device, cut) - t) for e, t in zip(window, exact))
    print(f"{n:3d} | {shifts[n]: .4e} | {forecasts[n]: .4e} | {spread:.3e}")
order = math.log2(abs(shifts[32] / shifts[64]))
assert abs(order - 2) < 0.05
assert abs(shifts[64] / forecasts[64] - 1) < 0.02
print(f"observed order of the midpoint shift: {order:.4f}")
print(f"shift over resonance width: n=1 {shifts[1] / gamma:.3e}, n=8 {shifts[8] / gamma:.3e}")

# complex error coefficient, away from and near the resonance
deviation = {}
for n in (32, 64):
    cut = (n, n, n)
    deviation[n] = max(abs((incident_amplitude(e, device, cut)
                            - incident_amplitude(e, device))
                           / predicted_change(e, device, cut) - 1)
                       for e in (0.01, centre + gamma, 0.06, 0.15))
assert deviation[64] < 0.02 and deviation[64] < 0.5 * deviation[32]
print(f"relative miss of amplitude law: n=32 {deviation[32]:.2e}, n=64 {deviation[64]:.2e}")

# sampling at the left edge of each slice is only first order
left = {n: resonance(lambda e: ln_T(e, device, (n, n, n), 0.0), centre)[0] - centre
        for n in (32, 64)}
left_order = math.log2(abs(left[32] / left[64]))
assert abs(left_order - 1) < 0.05
print(f"left-edge sampling, n=64: shift {left[64]:.4e} eV, order {left_order:.4f}")

# one common slice width makes the interface terms telescope
common = resonance(lambda e: ln_T(e, device, (8, 10, 8)), centre)[0] - centre
assert abs(common) < 0.5 * abs(shifts[8])
print(f"common width 5 A (8,10,8 slices): shift {common:.4e} eV")

# sizes of neglected effects, from rough typical inputs
kT = const.k * 300 / const.e
print(f"thermal energy at 300 K {kT:.5f} eV = {kT / gamma:.1f} resonance widths")
GAP_WELL, GAP_BARRIER, TAU, FERMI, EPS_R, BREAKDOWN = 1.5, 1.9, 1e-13, 0.05, 13.0, 0.4


def nonparabolic_ln_T(e):
    masses = []
    for (w, va, vb, m), gap in zip(device[0], (GAP_BARRIER, GAP_WELL, GAP_BARRIER)):
        masses.append(m * (1 + (e - (va + vb) / 2 * HARTREE) / gap))
    return ln_T(e, make_device(DROP, masses=masses))


np_centre, np_gamma, _ = resonance(nonparabolic_ln_T, centre)
print(f"rough gaps: well {GAP_WELL} eV, barrier {GAP_BARRIER} eV")
print(f"nonparabolic shift {np_centre - centre:.3e} eV, new width {np_gamma:.3e} eV")
lowering = kT * (1 - M_WELL / M_BARRIER)
side = resonance(lambda e: ln_T(e, make_device(DROP, height=HEIGHT - lowering)), centre)
print(f"transverse energy kT: barrier lowered {lowering:.3e} eV, shift {side[0] - centre:.3e} eV")
scatter = const.hbar / TAU / const.e
print(f"rough scattering time {TAU * 1e12:.1f} ps: broadening {scatter:.3e} eV")
print(f"peak reduced to the fraction {gamma / (gamma + scatter):.4f}")
states = M_WELL * const.m_e / (math.pi * const.hbar**2) * const.e
sheet = states * kT * math.log1p(math.exp((FERMI - centre) / kT))
charge_shift = const.e * sheet * length * 1e-10 / (4 * EPS_R * const.epsilon_0)
print(f"rough Fermi energy {FERMI} eV, relative permittivity {EPS_R:.0f}")
print(f"filled level: {sheet * 1e-4:.2e} cm^-2, raises the well by up to {charge_shift:.3e} eV")
print(f"field over rough breakdown field {BREAKDOWN} MV/cm: {field * 100 / BREAKDOWN:.3f}")
print("all good")
```

Output:

```
barrier width 40 A, well width 50 A, height 0.30 eV
masses: well and leads 0.07, barriers 0.10 electron masses
total drop 0.10 eV over 130 A = 13.0 nm
field 7.6923e-04 eV/A = 0.0769 MV/cm
resonance above emitter edge 0.028036 eV
full width at half height 4.6111e-04 eV, peak transmission 0.56398
transmission at 0.02 eV: 2.9409e-04
transmission at 0.06 eV: 1.3929e-04
largest |d ln T|, Airy against direct integration: 8.7e-12
largest |T+R-1| 1.3e-14; left/right |d ln T| 2.4e-14
largest Airy argument 9.627, exponent 19.914
with the energy held at the resonance above, raw Bi overflows for a total drop below about 2.81e-03 eV
drop 1e-01 eV: |d ln T| against 30 digits 8.9e-14
drop 1e-03 eV: |d ln T| against 30 digits 2.8e-14
drop 1e-05 eV: |d ln T| against 30 digits 6.0e-12
barriers of 6000 A at 0.05 eV: ln T = -1731.2380 (T underflows)
change of ln T from zero bias, drop 2e-4 over 1e-4 eV: ratio 2.0007
slices per segment | shift (eV) | predicted (eV) | largest sampled |d ln T|, coarse grid over 5-95 meV
  1 |  3.7229e-04 |  1.5844e-04 | 9.144e-01
  2 |  4.3405e-05 |  3.9330e-05 | 9.159e-02
  4 |  1.0061e-05 |  9.8151e-06 | 2.110e-02
  8 |  2.4681e-06 |  2.4527e-06 | 5.175e-03
 16 |  6.1407e-07 |  6.1310e-07 | 1.287e-03
 32 |  1.5333e-07 |  1.5327e-07 | 3.215e-04
 64 |  3.8321e-08 |  3.8318e-08 | 8.034e-05
observed order of the midpoint shift: 2.0004
shift over resonance width: n=1 8.074e-01, n=8 5.353e-03
relative miss of amplitude law: n=32 1.03e-03, n=64 2.57e-04
left-edge sampling, n=64: shift 2.9436e-04 eV, order 1.0002
common width 5 A (8,10,8 slices): shift -2.3128e-08 eV
thermal energy at 300 K 0.02585 eV = 56.1 resonance widths
rough gaps: well 1.5 eV, barrier 1.9 eV
nonparabolic shift 1.473e-03 eV, new width 6.116e-04 eV
transverse energy kT: barrier lowered 7.756e-03 eV, shift -8.518e-04 eV
rough scattering time 0.1 ps: broadening 6.582e-03 eV
peak reduced to the fraction 0.0655
rough Fermi energy 0.05 eV, relative permittivity 13
filled level: 9.11e+11 cm^-2, raises the well by up to 4.123e-02 eV
field over rough breakdown field 0.4 MV/cm: 0.192
all good
```
